\section*{Why full Schottky lowering overestimates Fowler–Nordheim tunnelling}

\section{Definitions and conventions}

An electron leaves a metal through an insulator filling $x>0$. Its charge is $-q$, with $q>0$, and the field of magnitude $F$ pulls it towards positive $x$. Energies are measured from the metal's Fermi level. Without the image force, the insulator's conduction-band edge lies at $\phi$ at the interface. The electron's mass in the insulator is $m$, and the insulator is thick enough for the electron to emerge into its conduction band before reaching the other electrode.

At distance $x$ from a perfect metal plane, the image charge attracts the electron with force $q^2/[4\pi\varepsilon(2x)^2]$, where $\varepsilon$ is the absolute permittivity. Integrating this force from $x$ to infinity gives the image energy $-K/x$, with $K=q^2/(16\pi\varepsilon)$. The barrier is therefore
\begin{equation}
U(x)=\phi-qFx-\frac{K}{x}.
\end{equation}
Its maximum follows from $U'(x)=-qF+K/x^2=0$:
\begin{equation}
x_m=\sqrt{\frac{K}{qF}},\qquad U(x_m)=\phi-\Delta,\qquad \Delta=2\sqrt{KqF}.
\end{equation}
The Schottky lowering is $\Delta$. Let $y=\Delta/\phi$, with $0<y<1$, so that a barrier remains at the Fermi level.

The WKB transmission is $D=e^{-G}$, where
\begin{equation}
G=\frac{2\sqrt{2m}}{\hbar}\int_{x_1}^{x_2}\sqrt{U(x)}\,dx
\end{equation}
and $U$ vanishes at $x_1$ and $x_2$. ``Exact'' below refers to this integral for the stated barrier, not to an exact solution of the wave equation.

\section{The belief and its appeal}

Without the image force the barrier is a triangle ending at $x=\phi/(qF)$, and
\begin{equation}
G=\frac{2\sqrt{2m}}{\hbar}\int_0^{\phi/(qF)}\sqrt{\phi-qFx}\,dx
=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}\equiv B.
\end{equation}
This result contains one height, $\phi$. The image force lowers the barrier's top by $\Delta$. It is then tempting to replace $\phi$ by $\phi-\Delta$, giving
\begin{equation}
G_{\rm sub}=B(1-y)^{3/2}.
\end{equation}
The replacement is sound for classical emission over the barrier, where an electron needs only enough energy to pass the highest point. Tunnelling, however, depends on the whole forbidden path.

The image term lowers the band edge locally by $K/x$. At the maximum,
\begin{equation}
\frac{K}{x_m}=qFx_m=\sqrt{KqF}=\frac{\Delta}{2}.
\end{equation}
Thus half of $\Delta$ comes from the image force and half from the applied field, which the triangular formula already contains. The image lowering equals $\Delta$ at $x=K/\Delta=x_m/2$ and is smaller at every greater distance. Subtracting $\Delta$ along the whole triangle extends a lowering found near the metal to places where the image force is weak.

\section{A comparison without evaluating the integral}

Since $K=qFx_m^2$ and $\Delta=2qFx_m$,
\begin{align}
\phi-\Delta-U(x)
&=qFx+\frac{qFx_m^2}{x}-2qFx_m\nonumber\\
&=\frac{qF}{x}(x-x_m)^2.
\end{align}
Now shift the reduced triangle so that it starts at $x_m$:
\begin{equation}
U_\triangle(x)=\phi-\Delta-qF(x-x_m).
\end{equation}
A shift does not change its WKB integral, which remains $G_{\rm sub}$. For $x>x_m$,
\begin{align}
U-U_\triangle
&=qF(x-x_m)\left[1-\frac{x-x_m}{x}\right]\nonumber\\
&=qFx_m\frac{x-x_m}{x}>0.
\end{align}
The true barrier lies above the shifted triangle throughout the triangle's forbidden region. It also has a forbidden section between $x_1$ and $x_m$, which the shifted triangle lacks. Both facts increase the integral, so $G>G_{\rm sub}$.

Conversely, $U(x)<\phi-qFx$, so the image force does reduce the original exponent. Writing $G=Bv(y)$, we have
\begin{equation}
(1-y)^{3/2}<v(y)<1,\qquad 0<y<1.
\end{equation}
Full subtraction overestimates the WKB transmission; omitting the image force underestimates it.

\section{The exact WKB integral}

Set $u=qFx/\phi$. Since $KqF=\Delta^2/4$,
\begin{equation}
\frac{U}{\phi}=1-u-\frac{y^2}{4u}=\frac{R}{u},\qquad
R=u-u^2-\frac{y^2}{4}.
\end{equation}
The factor $R$ equals $(u-u_1)(u_2-u)$, with
\begin{equation}
u_{1,2}=\frac{1\mp\sqrt{1-y^2}}{2},\quad
u_1+u_2=1,\quad u_1u_2=\frac{y^2}{4}.
\end{equation}
With $dx=(\phi/qF)\,du$, division of $G$ by $B$ gives
\begin{equation}
v=\frac32\int_{u_1}^{u_2}\sqrt{\frac{R}{u}}\,du
=\frac32\int_{u_1}^{u_2}\frac{R}{\sqrt{uR}}\,du.
\end{equation}
Define $J_n=\int_{u_1}^{u_2}u^n\,du/\sqrt{uR}$. Then
\begin{equation}
v=\frac32\left(J_1-J_2-\frac{y^2}{4}J_0\right).
\end{equation}
The function $\sqrt{uR}$ vanishes at both limits, so the integral of its derivative is zero. Since $(uR)'=2u-3u^2-y^2/4$,
\begin{equation}
2J_1-3J_2-\frac{y^2}{4}J_0=0.
\end{equation}
Eliminating $J_2$ leaves $v=J_1/2-(y^2/4)J_0$.

Next put $u=u_2(1-M\sin^2\theta)$, with $M=1-u_1/u_2$. Then $u_2-u=(u_2-u_1)\sin^2\theta$ and $u-u_1=(u_2-u_1)\cos^2\theta$. Hence $|du|/\sqrt R=2\,d\theta$, and
\begin{equation}
J_0=\frac{2}{\sqrt{u_2}}\mathsf K(M),\qquad
J_1=2\sqrt{u_2}\,\mathsf E(M),
\end{equation}
where
\begin{align}
\mathsf K(M)&=\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-M\sin^2\theta}},\\
\mathsf E(M)&=\int_0^{\pi/2}\sqrt{1-M\sin^2\theta}\,d\theta.
\end{align}
Using $y^2/4=u_1u_2$,
\begin{equation}
v=\sqrt{u_2}\,[\mathsf E(M)-2u_1\mathsf K(M)].
\end{equation}

\section{Weak and strong lowering}

Differentiate the integral for $v$ with respect to $y^2$. The moving limits contribute nothing because the integrand vanishes there:
\begin{equation}
\frac{dv}{d(y^2)}=-\frac{3}{16}J_0
=-\frac{3}{8}\frac{\mathsf K(M)}{\sqrt{u_2}}.
\end{equation}
For small $y$, $u_2\to1$ and $1-M\to y^2/4$. Let $\epsilon=y/2$ and $\alpha=\pi/2-\theta$, and split $\mathsf K$ at an angle $a$ with $\epsilon\ll a\ll1$. The two parts are
\begin{equation}
\int_0^a\frac{d\alpha}{\sqrt{\alpha^2+\epsilon^2}}\simeq\ln\frac{2a}{\epsilon},
\qquad
\int_a^{\pi/2}\frac{d\alpha}{\sin\alpha}\simeq\ln\frac2a.
\end{equation}
Their sum is $\ln(4/\epsilon)=\ln(8/y)$. Integrating the derivative from zero, where $v=1$, gives
\begin{equation}
v\simeq1-\frac38y^2\left[\ln\frac8y+\frac12\right].
\end{equation}
Full subtraction instead begins as $1-3y/2$: it has the wrong order in $y$. To leading order, the logarithm of its overestimate is
\begin{equation}
G-G_{\rm sub}\simeq\frac32By
=\frac{2\sqrt{2m\phi}\,\Delta}{\hbar qF}\propto F^{-1/2}.
\end{equation}
At fixed $\phi$, $m$ and $\varepsilon$, a weaker field thus makes the relative error in the transmission larger, although $\Delta$ itself becomes smaller.

As $y\to1$, the turning points merge, $u_2\to1/2$ and $\mathsf K\to\pi/2$. Since $1-y^2\simeq2(1-y)$, the derivative gives $v\simeq(3\sqrt2\,\pi/8)(1-y)$, against $(1-y)^{3/2}$ for full subtraction. Both exponents vanish, and so does their difference. Here $e^{-G}$ is no longer a reliable transmission, because WKB in this form needs $G$ well above one.

\section{A hafnium dioxide film}

Take a 10 nm film in the regime of a metal/HfO$_2$/metal test capacitor, with rough typical parameters $\phi=2.0$ eV, $m=0.2m_0$ and optical relative permittivity 4. Here $m_0$ is the free-electron mass. The field is 4 MV/cm, so $qF=0.4$ eV/nm. With $K=0.0900$ eV nm,
\begin{equation}
\Delta=2\sqrt{0.0900\times0.4}\ {\rm eV}=0.379\ {\rm eV},\qquad y=0.190.
\end{equation}
The maximum lies 0.47 nm from the metal, whereas the forbidden path extends to 4.95 nm. Most of the path therefore lies beyond the region of strong image lowering.

The triangular exponent is $B=21.60$. The exact factor is $v=0.9426$, while $(1-y)^{3/2}=0.7294$, so
\begin{align}
G&=21.60\times0.9426=20.36,\\
G_{\rm sub}&=21.60\times0.7294=15.76.
\end{align}
The transmissions are $1.4\times10^{-9}$ and $1.4\times10^{-7}$. Full subtraction is too large by $e^{4.61}\simeq100$; omission of the image force is too small by a factor of 3.5. In this example, full subtraction is the worse approximation.

A triangle with the exact exponent would have height $\phi v^{2/3}=1.923$ eV. Its equivalent lowering is 0.077 eV, about 20\% of $\Delta$. This value belongs to the present field and barrier; it is not a universal correction.

At 3, 4 and 5 MV/cm the overestimates are factors of 249, 100 and 54; the last field is already at the rough breakdown limit of the film and serves only to show the trend. They fall with field, as the small-$y$ result predicts. Its leading term is only a rough guide to their size: at 4 MV/cm it gives $1.5\times21.60\times0.1897=6.1$ for the difference in exponents, instead of 4.6.

The discrepancy also survives outside WKB. The Schr\"odinger equation was solved numerically with an electrode band bottom 5 eV below the Fermi level, mass $m$ everywhere, and no reflection from the second electrode. The image potential was cut off at the band bottom. Full subtraction then overestimates the transmission by a factor of 119. This number depends on the assumed electrode. Band depths of 3 and 10 eV give 113 and 126, a cutoff at the Fermi level gives 130, and the free-electron mass in the electrode gives 86. Only the order of magnitude, about $10^2$, is robust.

\section{Thermal-field emission}

Let parallel momentum be conserved, let the metal supply all the parallel momenta needed, and let the receiving states be empty. For total energy $E$ and parallel wavevector $k_\parallel$, define $W=E-\hbar^2k_\parallel^2/(2m)$. The barrier height seen by the electron is $\phi-W$. Counting two spins, and using $v_x\,dk_x=dE/\hbar$ for the velocity $v_x$ at fixed $k_\parallel$,
\begin{equation}
J=\frac{2q}{(2\pi)^3\hbar}\int dE\,f(E)\int d^2k_\parallel\,D(W),
\end{equation}
where $f$ is the Fermi function. At fixed $E$, $d^2k_\parallel=(2\pi m/\hbar^2)\,dW$ in magnitude. Integrating $f$ over $E>W$ gives
\begin{equation}
J=\frac{qm}{2\pi^2\hbar^3}\int D(W)\,k_BT\ln(1+e^{-W/k_BT})\,dW.
\end{equation}
The geometric inequality applies at every $W$ below the barrier top, with $\phi$ replaced by $\phi-W$. Above the top, both models are assigned $D=1$. Full subtraction therefore overestimates the current at every temperature within this model.

For emission near the Fermi level, write $G(W)\simeq G-W/d$. Differentiating the WKB integral gives
\begin{equation}
\frac1d=\frac{dG}{d\phi}
=\frac{\sqrt{2m}}{\hbar}\int_{x_1}^{x_2}\frac{dx}{\sqrt U}
=\frac{2\sqrt{2m\phi}}{\hbar qF}\,t,
\end{equation}
where $t=J_1/2=\sqrt{u_2}\,\mathsf E(M)$. Let $p=k_BT/d<1$. Integration by parts, followed by $s=W/k_BT$, turns the energy integral into
\begin{equation}
e^{-G}d\,k_BT\int_{-\infty}^{\infty}\frac{e^{ps}}{1+e^s}\,ds.
\end{equation}
Call the last integral $I$. A rectangular contour of height $2\pi$ encloses the pole at $i\pi$, whose residue is $-e^{i\pi p}$. Thus $I(1-e^{2\pi ip})=-2\pi i e^{i\pi p}$, or $I=\pi/\sin(\pi p)$, and
\begin{equation}
J\simeq\frac{qm}{2\pi^2\hbar^3}d^2e^{-G}\frac{\pi p}{\sin(\pi p)}.
\end{equation}
At 300 K, $d=0.061$ eV and $p=0.42$, so the thermal factor is 1.37. The formula gives 0.024 A/cm$^2$, and the full energy integral 0.023 A/cm$^2$. Full subtraction gives 2.7 A/cm$^2$, too large by a factor of 116. At 400 K the factor is 109. These values take the WKB prefactor as one. With wave-equation transmissions for the electrode described above, the current at 300 K is 0.034 A/cm$^2$, and the factors at 300 and 400 K are about 138 and 130.

Full lowering becomes appropriate when most electrons pass over the top. For $\phi-\Delta\gg k_BT$, the logarithm becomes $e^{-W/k_BT}$, and integration above the top gives a current proportional to $T^2e^{-(\phi-\Delta)/k_BT}$. In the example at 300 K this current is only about $10^{-21}$ A/cm$^2$. In a much thicker film at 0.1 MV/cm and 600 K, with the other parameters fixed, full subtraction overestimates the total current by a factor of only 1.3 within this model. So small a difference should not be trusted in size or even in direction: WKB is unreliable near the top, and setting $D=1$ above it omits quantum reflection. With wave-equation transmissions for the electrode described above, the ratio becomes about 0.8, so its direction is reversed; with the free-electron mass in the electrode it is about 1.3. In these cases reflection also reduces both currents to between about a fifth and a half of the values found with $D=1$ above the top. Full lowering fixes the activation energy here, not the size of the current.

\section{What a real film changes}

The chosen field is 0.8 of a rough breakdown field of 5 MV/cm. The film is thicker than the few-nanometre layers used in scaled gates, where an electron may reach the other electrode before the triangular exit point. An oxide interlayer would also require a separate field and barrier.

Images in the second electrode raise the transmission by 6\%. Replacing the optical permittivity by a static relative permittivity of 20 raises $G$ to 21.3 and reduces the overestimate to a factor of 11. The semiclassical traversal time, $\hbar/(2d)=5.4$ fs, corresponds to about 0.6 rad of a lattice vibration with a rough energy of 0.07 eV. The lattice is therefore not perfectly frozen, and the optical value is an approximation.

A two-band dispersion, obtained by replacing $U$ under the root by $U(1-U/E_g)$ with $E_g=5.7$ eV, lowers the exact exponent to 18.3 and gives an overestimate of 53. The classical image law is doubtful within about 0.2 nm of the metal, but that region contributes only 0.72 to $G$. Even removing its whole contribution would leave 19.6, well above 15.8.

Traps may alter the measured current more than any of these corrections. Suppose each suitable trap divides $G$ equally between two hops, with an assumed attempt rate of $10^{13}$ s$^{-1}$. Each hop has rate $10^{13}e^{-G/2}$ s$^{-1}$, and two equal hops in series pass electrons at half that rate. A density of $8\times10^8$ cm$^{-2}$, about one trap in a square 0.4 $\mu$m on a side, would then match the direct tunnelling current. A measured leakage current should not be assigned to Fowler--Nordheim emission from its size alone. The numerical output lists the main values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
barrier 2.00 eV; mass 0.20 m0; film 10.0 nm
field 4.0 MV/cm; temperature 300 K
relative permittivity: optical 4.0, static 20.0
image constant K 0.0900 eV nm
Schottky lowering 0.3795 eV; y 0.1897
barrier top 1.6205 eV at 0.4743 nm
turning points 0.0454 and 4.9546 nm
v(y) 0.94263; (1-y)^(3/2) 0.72936; t(y) 1.01024
small-y estimate of v 0.94274
exponent, no image force 21.601
exponent, exact WKB integral 20.362
exponent, full subtraction 15.755
transmission, no image force 4.157e-10
transmission, exact WKB integral 1.435e-09
transmission, full subtraction 1.438e-07
WKB overestimate by full subtraction: factor 100.2
WKB underestimate without image force: factor 3.45
equivalent triangular barrier 1.9228 eV
equivalent lowering 0.0772 eV
equivalent lowering / Schottky lowering 0.204
F 3 MV/cm: y 0.1643, v 0.9555, wrong 0.7639, factor 249.1
F 4 MV/cm: y 0.1897, v 0.9426, wrong 0.7294, factor 100.2
F 5 MV/cm: y 0.2121, v 0.9301, wrong 0.6993, factor 54.0
electrode band depth in wave test 5.0 eV
wave transmission, no image force 7.478e-10
wave transmission, image barrier 2.060e-09
wave transmission, full subtraction 2.453e-07
wave-equation overestimate: factor 119.1
energy scale d 0.06110 eV; p 0.4231
thermal-field factor at 300 K 1.369
current, no image force, 300 K 6.740e-03 A/cm2
current, image barrier, 300 K 2.299e-02 A/cm2
current, thermal-field formula, 300 K 2.374e-02 A/cm2
current, full subtraction, 300 K 2.671e+00 A/cm2
current overestimate at 300 K: factor 116.2
current, image barrier, 400 K 3.036e-02 A/cm2
current overestimate at 400 K: factor 109.0
over-barrier current at 300 K 1.292e-21 A/cm2
thick film, 0.1 MV/cm, 600 K: overestimate factor 1.301
two-electrode image exponent 20.307; current factor 1.06
static-permittivity exponent 21.307; overestimate factor 11.0
traversal time 5.39 fs; lattice phase 0.57 rad
rough phonon energy used 0.07 eV
two-band gap 5.7 eV; image exponent 18.310
two-band full-subtraction exponent 14.334
two-band overestimate: factor 53.3
exponent from within 0.2 nm of metal 0.723
field / rough breakdown field of 5 MV/cm: 0.80
trap attempt rate assumed 1.0e+13 1/s
trap density for equal two-hop current 7.58e+08 1/cm2
\end{verbatim}
